# Pinch-off of a low-barrier patch in a Schottky contact: a numerical check

```python
# Result under test: a disc of radius R whose Schottky barrier is lower by delta
# is pinched off (band-edge maximum inside the semiconductor) when
#     delta / R > 2 * bending / width.
# bending: band bending away from the disc; width: depletion width there.
# Lengths are in nm, potentials in V (electron energy / q, from the bulk band edge).
# The criterion is sufficient; the exact model threshold is slightly lower.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, j1, zeta

# Rough typical values for n-type CdTe, and chosen patches
barrier, delta = 0.8, 0.3
eps_r, mass_r, gap = 10.0, 0.1, 1.5
doping_cm3, temperature = 1e16, 300.0
R_small, R_large = 30.0, 80.0

q, eps, mass = sc.e, eps_r * sc.epsilon_0, mass_r * sc.m_e
kT = sc.k * temperature / q
doping = doping_cm3 * 1e6
curv = q * doping / eps * 1e-18              # V/nm^2
Nc = 2 * (2*np.pi*mass*sc.k*temperature / sc.h**2)**1.5
fermi_gap = kT * np.log(Nc / doping)
bending = barrier - fermi_gap


def depletion_width(v):
    return np.sqrt(2 * v / curv)


width = depletion_width(bending)
field = 2 * bending / width
R_crit = delta / field


def axis_profile(z, R, v, w, d):
    return v * (1 - z/w)**2 - d * (1 - z/np.hypot(z, R))


# Patch potential from its definition as a surface integral (unit disc)
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
disc_r, disc_w = (gl_x + 1) / 2, gl_w / 2
angles = 2 * np.pi * (np.arange(1200) + 0.5) / 1200


def disc_share(rho, z):
    dist2 = (z*z + rho*rho + disc_r[:, None]**2
             - 2 * rho * disc_r[:, None] * np.cos(angles)[None, :])
    ring = np.mean(dist2**-1.5, axis=1)
    return z * np.sum(disc_w * disc_r * ring)


for z in (0.1, 0.7, 2.0):
    assert abs(disc_share(0, z) - (1 - z/np.hypot(z, 1))) < 1e-9
for k in (0.0, 0.3, 0.6):
    slope_direct = (1 - disc_share(k, 0.02)) / 0.02
    slope_formula = 2/np.pi * ellipe(k*k) / (1 - k*k)
    assert abs(slope_direct / slope_formula - 1) < 5e-3  # finite step in z
    assert slope_formula >= 1 - 1e-12


# Exact threshold of the axis profile, found by bisection on the profile itself
def threshold_formula(s):
    x = (1 - np.sqrt(1 - 2*s*s)) / (2*s)
    return (1 - s*x/2) * np.sqrt(1 + x*x)


z_scan = np.linspace(1e-3, 1, 100001)
for s in (0.1, 0.3, 0.5):
    low, high = 0.5, 1.5
    for _ in range(40):
        mid = (low + high) / 2
        d = 2 * mid * s
        rise = axis_profile(z_scan, s, 1, 1, d) - axis_profile(0, s, 1, 1, d)
        if np.max(rise) > 0:
            high = mid
        else:
            low = mid
    assert abs(high - threshold_formula(s)) < 1e-5
    assert high < 1
    assert abs(high - (1 - s*s/8)) < s**4


# Saddle in front of the small patch
def axis_slope(z):
    return (-field * (1 - z/width)
            + delta * R_small**2 / (z*z + R_small**2)**1.5)


z_grid = np.linspace(0, width, 6001)
first_fall = np.where(axis_slope(z_grid) < 0)[0][0]
z_saddle = brentq(axis_slope, z_grid[first_fall-1], z_grid[first_fall])
v_patch = axis_profile(0, R_small, bending, width, delta)
v_saddle = axis_profile(z_saddle, R_small, bending, width, delta)
saddle_rise = v_saddle - v_patch
axial_curv = (curv - 3 * delta * R_small**2 * z_saddle
              / (z_saddle**2 + R_small**2)**2.5)
radial_curv = (curv - axial_curv) / 2
x_s, step = z_saddle / R_small, 0.02
direct_radial = (-2 * delta * (disc_share(step, x_s) - disc_share(0, x_s))
                 / (step * R_small)**2)
assert axial_curv < 0 < radial_curv
assert abs(direct_radial / radial_curv - 1) < 0.01
shares = [disc_share(r, x_s) for r in np.linspace(0, 3, 16)]
assert np.all(np.diff(shares) < 0)


# Effect of the depletion edge on the patch slope, from the Bessel integral
def edge_correction(s):
    def integrand(k):
        return j1(k*s) * k * 2 / np.expm1(2*k)
    return s*s * quad(integrand, 1e-10, 40, limit=200)[0]


assert abs(edge_correction(0.1) / (zeta(3)/4 * 0.1**3) - 1) < 0.01


# Nonlinear Poisson equation with mobile electrons, cylindrical finite volumes
def stretched(h, ratio, cap, end):
    points, step_now = list(h * np.arange(33)), h
    while points[-1] < end:
        step_now = min(step_now * ratio, max(cap, h))
        points.append(points[-1] + step_now)
    return np.array(points)


def poisson_axis(R, v):
    w, debye, h = depletion_width(v), np.sqrt(kT / curv), R / 16
    faces = stretched(h, 1.15, np.inf, 3*w)
    z = stretched(h, 1.08, 0.3*debye, w + 8*debye)
    centres = (faces[1:] + faces[:-1]) / 2
    area = (faces[1:]**2 - faces[:-1]**2) / 2
    link = faces[1:-1] / np.diff(centres)
    diagonal = -(np.append(0, link) + np.append(link, 0)) / area
    radial = diags([link/area[1:], diagonal, link/area[:-1]], [-1, 0, 1])
    dz = np.diff(z)
    span = (dz[1:] + dz[:-1]) / 2
    down, up = 1/(dz[:-1]*span), 1/(dz[1:]*span)
    axial = diags([down[1:], -(down+up), up[:-1]], [-1, 0, 1])
    nr, nz = len(centres), len(down)
    operator = kron(radial, identity(nz)) + kron(identity(nr), axial)
    surface = v - delta * (centres < R)
    source = np.zeros((nr, nz))
    source[:, 0] = surface * down[0]
    source = source.ravel()
    u = np.zeros(nr * nz)
    converged = False
    for _ in range(100):
        electrons = np.exp(-u / kT)
        residual = operator @ u + source - curv * (1 - electrons)
        jacobian = (operator - diags(curv / kT * electrons)).tocsc()
        change = spsolve(jacobian, -residual, permc_spec="MMD_AT_PLUS_A")
        u += change
        if np.max(np.abs(change)) < 1e-9:
            converged = True
            break
    assert converged
    u = u.reshape(nr, nz)
    axis = np.concatenate(([surface[0]], u[0]))
    far_field = (surface[-1] - u[-1, 0]) / h + curv * h / 2
    return np.max(axis) - axis[0], far_field


poisson_small, far_field = poisson_axis(R_small, bending)
poisson_large, _ = poisson_axis(R_large, bending)
field_mobile = np.sqrt(2 * curv * (bending - kT))
assert delta/R_small > field > delta/R_large
# 5 mV covers the neglected electron tail and the finite grid
assert abs(poisson_small - saddle_rise) < 0.005
assert poisson_large < 1e-8
assert abs(far_field / field_mobile - 1) < 0.01

# Reverse bias that opens the centre of the small patch (its outer parts stay pinched)
v_open = (delta / R_small)**2 / (2 * curv)
rise_below, _ = poisson_axis(R_small, 0.8 * v_open)
rise_above, _ = poisson_axis(R_small, 1.2 * v_open)
assert rise_below > 1e-3 and rise_above < 1e-8

# Image force
image = q / (16 * np.pi * eps) * 1e9         # V nm
z_pos = z_grid[1:]
small_axis = axis_profile(z_pos, R_small, bending, width, delta)
large_axis = axis_profile(z_pos, R_large, bending, width, delta)
image_small = v_saddle - np.max(small_axis - image/z_pos)
image_large = bending - delta - np.max(large_axis - image/z_pos)

# Tunnelling along the axis, and transverse confinement at the saddle
wave = np.sqrt(2 * mass * q) / sc.hbar * 1e-9


def quantum_energy(curvature):
    return sc.hbar * np.sqrt(curvature * 1e18 * q / mass) / q


hw_axial = quantum_energy(-axial_curv)
hw_radial = quantum_energy(radial_curv)
energies = np.linspace(v_patch - 0.15, v_saddle + 0.4, 1101)
profile = axis_profile(z_grid, R_small, bending, width, delta)
transmission = []
for energy in energies:
    if energy < v_saddle:
        root = np.sqrt(np.maximum(profile - energy, 0))
        exponent = 2 * wave * np.trapezoid(root, z_grid) if hasattr(
            np, "trapezoid") else 2 * wave * np.trapz(root, z_grid)
    else:
        exponent = -2 * np.pi * (energy - v_saddle) / hw_axial
    transmission.append(1 / (1 + np.exp(min(exponent, 600))))
weights = np.array(transmission) * np.exp(-(energies - v_saddle)/kT) / kT
tunnel_gain = np.sum((weights[1:] + weights[:-1])/2 * np.diff(energies))
y = hw_radial / (2 * kT)
confinement = (y / np.sinh(y))**2

# Random dopants: rms surface field from those outside the radius holding one
dopant_radius = (3 / (2*np.pi*doping))**(1/3) * 1e9
dopant_field = 8 * image / dopant_radius**2
rng = np.random.default_rng(4)
samples = []
for count in rng.poisson(511, 6000):
    radius = rng.uniform(1, 512, count)**(1/3)
    samples.append(np.sum(rng.uniform(0, 1, count) / radius**2))
# The sampled shell ends at eight radii; 6 percent allows for sampling noise
assert abs(np.std(samples) / np.sqrt(7/8) - 1) < 0.06

# Rough empirical gap-scaling estimate for a one-sided abrupt junction
breakdown = 60 * (gap/1.1)**1.5 * (doping_cm3/1e16)**-0.75


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Barrier outside patch (rough)", barrier, "eV")
show("Patch barrier deficit (chosen)", delta, "eV")
show("Relative permittivity (rough)", eps_r)
show("Electron mass / free mass (rough)", mass_r)
show("Band gap (rough)", gap, "eV")
show("Doping (chosen)", doping_cm3, "cm^-3")
show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("Conduction-band density of states", Nc*1e-6, "cm^-3")
show("Bulk band edge above Fermi level", fermi_gap, "eV")
show("Band bending", bending, "eV")
show("Depletion width", width, "nm")
show("Surface field 2*bending/width", 10*field, "MV/cm")
show("Critical patch radius", R_crit, "nm")
show("Small patch radius", R_small, "nm")
show("Small patch: deficit/radius", 10*delta/R_small, "MV/cm")
show("Large patch radius", R_large, "nm")
show("Large patch: deficit/radius", 10*delta/R_large, "MV/cm")
show("Exact threshold factor, small", threshold_formula(R_small/width), "", 6)
show("Exact threshold factor, large", threshold_formula(R_large/width), "", 6)
show("Small patch: interface barrier", barrier-delta, "eV")
show("Small patch: saddle depth", z_saddle, "nm")
show("Small patch: saddle rise", 1000*saddle_rise, "meV")
show("Small patch: saddle barrier", fermi_gap+v_saddle, "eV")
show("Boltzmann factor of saddle rise", np.exp(-saddle_rise/kT))
show("Small patch: Poisson saddle rise", 1000*poisson_small, "meV")
show("Large patch: Poisson rise on axis", 1000*poisson_large, "meV")
show("Band bending that opens small patch centre", v_open, "eV")
show("Reverse bias that opens small patch centre", v_open-bending, "V")
show("Poisson rise on axis at 0.8 opening bending", 1000*rise_below, "meV")
show("Poisson rise on axis at 1.2 opening bending", 1000*rise_above, "meV")
show("Depletion-edge slope change, small", 100*edge_correction(R_small/width), "%")
show("Depletion-edge slope change, large", 100*edge_correction(R_large/width), "%")
show("Field loss from mobile electrons", 100*(1-field_mobile/field), "%")
show("Image lowering, small patch", 1000*image_small, "meV")
show("Image lowering, large patch", 1000*image_large, "meV")
show("Axial tunnelling flux factor", tunnel_gain)
show("Axial quantum energy at saddle", 1000*hw_axial, "meV")
show("Radial quantum energy at saddle", 1000*hw_radial, "meV")
show("Transverse confinement flux factor", confinement)
show("Radius holding one dopant", dopant_radius, "nm")
show("Random-dopant rms field", 10*dopant_field, "MV/cm")
show("Random-dopant field / surface field", 100*dopant_field/field, "%")
show("Doping / density of states", doping/Nc)
show("Rough avalanche breakdown voltage", breakdown, "V", 2)
print("no test failed")
```

Printed output:

```
Barrier outside patch (rough): 0.8 eV
Patch barrier deficit (chosen): 0.3 eV
Relative permittivity (rough): 10
Electron mass / free mass (rough): 0.1
Band gap (rough): 1.5 eV
Doping (chosen): 1e+16 cm^-3
Temperature: 300 K
Thermal energy: 0.02585 eV
Conduction-band density of states: 7.935e+17 cm^-3
Bulk band edge above Fermi level: 0.1131 eV
Band bending: 0.6869 eV
Depletion width: 275.5 nm
Surface field 2*bending/width: 0.04986 MV/cm
Critical patch radius: 60.17 nm
Small patch radius: 30 nm
Small patch: deficit/radius: 0.1 MV/cm
Large patch radius: 80 nm
Large patch: deficit/radius: 0.0375 MV/cm
Exact threshold factor, small: 0.998513
Exact threshold factor, large: 0.989167
Small patch: interface barrier: 0.5 eV
Small patch: saddle depth: 25 nm
Small patch: saddle rise: 73.06 meV
Small patch: saddle barrier: 0.5731 eV
Boltzmann factor of saddle rise: 0.05924
Small patch: Poisson saddle rise: 75.44 meV
Large patch: Poisson rise on axis: 0 meV
Band bending that opens small patch centre: 2.763 eV
Reverse bias that opens small patch centre: 2.076 V
Poisson rise on axis at 0.8 opening bending: 6.993 meV
Poisson rise on axis at 1.2 opening bending: 0 meV
Depletion-edge slope change, small: 0.03864 %
Depletion-edge slope change, large: 0.7159 %
Field loss from mobile electrons: 1.9 %
Image lowering, small patch: 1.432 meV
Image lowering, large patch: 13.12 meV
Axial tunnelling flux factor: 1.009
Axial quantum energy at saddle: 12.49 meV
Radial quantum energy at saddle: 9.217 meV
Transverse confinement flux factor: 0.9895
Radius holding one dopant: 36.28 nm
Random-dopant rms field: 0.002188 MV/cm
Random-dopant field / surface field: 4.389 %
Doping / density of states: 0.0126
Rough avalanche breakdown voltage: 96 V
no test failed
```
